# Mean polarizability of two identical dipole-coupled atoms: test program

```python
"""Orientation-averaged polarizability of two identical, dipole-coupled atoms.

Result under test (Hartree atomic units; same form in Gaussian units):
    mean pair polarizability = 2a + 4 a^3/r^6 + higher orders,
a = static polarizability of one atom, r = separation, x = a/r^3.
This is the induced-dipole part. Correlated fluctuations of anharmonic atoms
add a dispersion part of the same order, which is tested separately.
alpha2 = quadrupole polarizability for the operator (3 z^2 - r^2)/2.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.linalg import block_diag
from pyscf import __config__
__config__.scf_hf_SCF_mute_chkfile = True
from pyscf import gto, scf, ao2mo


def mean_excess(a, r):
    """Closed form of the mean pair polarizability minus 2a."""
    x = a / r**3
    return 4 * a * x**2 / ((1 - 2 * x) * (1 + x))


# ---- Classical point dipoles: solve the coupled equations, average directions
X, Y, Z = sp.symbols("X Y Z", real=True)
coulomb = 1 / sp.sqrt(X**2 + Y**2 + Z**2)
dipole_tensor = sp.lambdify((X, Y, Z), sp.hessian(coulomb, (X, Y, Z)))


def averaged_classical(a, r):
    """Field along z, pair axis averaged over the sphere by quadrature."""
    nodes, weights = np.polynomial.legendre.leggauss(12)
    angles = 2 * np.pi * np.arange(12) / 12
    field = np.array([0, 0, 1.0, 0, 0, 1.0])
    total = 0.0
    for c, w in zip(nodes, weights):
        s = np.sqrt(1 - c * c)
        for phi in angles:
            T = np.array(dipole_tensor(r * s * np.cos(phi),
                                       r * s * np.sin(phi), r * c), float)
            system = np.block([[np.eye(3), -a * T], [-a * T, np.eye(3)]])
            p = np.linalg.solve(system, a * field)
            total += w / 2 / len(angles) * (p[2] + p[5])
    return total


print("Classical dipoles, a = 1 bohr^3")
for r in (2.0, 4.0, 8.0):
    excess = averaged_classical(1.0, r) - 2.0
    assert abs(excess / mean_excess(1.0, r) - 1) < 1e-8
    print(f"r = {r:.0f} bohr: excess/(4a^3/r^6) = {excess * r**6 / 4:.5f}")
assert abs(excess * r**6 / 4 - 1) < 0.003

# ---- Quantum atoms with separable potentials v(x)+v(y)+v(z), aligned axes.
# Each Cartesian direction is then a pair of 1D particles (mass 1, charge 1)
# with coupling -c*g*x1*x2, g = 1/r^3, c = 2 along the axis and -1 across it.
n_basis, n_extra = 24, 12
ladder = np.diag(np.sqrt(np.arange(1, n_basis + n_extra)), 1)
x_big = (ladder + ladder.T) / np.sqrt(2)
x_op = x_big[:n_basis, :n_basis]
h_harmonic = np.diag(np.arange(n_basis) + 0.5)


def sum_over_states(h, operator):
    energy, state = np.linalg.eigh(h)
    moment = state.T @ (operator @ state[:, 0])
    return 2 * np.sum(moment[1:]**2 / (energy[1:] - energy[0]))


def double_excitation_sum(h, field):
    energy, state = np.linalg.eigh(h - field * x_op)
    strength = (state.T @ (x_op @ state[:, 0]))[1:]**2
    gap = energy[1:] - energy[0]
    return np.sum(np.outer(strength, strength) / (gap[:, None] + gap))


r_model = 8.0
g = 1 / r_model**3
unit = np.eye(n_basis)
x_total = np.kron(x_op, unit) + np.kron(unit, x_op)
print(f"Quantum model atoms, mass = charge = 1, r = {r_model:.0f} bohr")
print("v = x^2/2 + k4 x^4 + k6 x^6 (hartree, x in bohr)")
dispersion_ratio = {}
for name, k4, k6 in (("harmonic", 0.0, 0.0), ("stiffening", 0.05, 0.0),
                     ("softening", -0.03, 0.001)):
    anharmonic = (k4 * np.linalg.matrix_power(x_big, 4)
                  + k6 * np.linalg.matrix_power(x_big, 6))
    h_atom = h_harmonic + anharmonic[:n_basis, :n_basis]
    a_model = sum_over_states(h_atom, x_op)
    free_pair = np.kron(h_atom, unit) + np.kron(unit, h_atom)
    along, across = [sum_over_states(free_pair - c * g * np.kron(x_op, x_op),
                                     x_total) for c in (2, -1)]
    excess = (along + 2 * across) / 3 - 2 * a_model
    step = 0.05
    D = [double_excitation_sum(h_atom, k * step) for k in (-2, -1, 0, 1, 2)]
    curvature = (-D[0] + 16 * D[1] - 30 * D[2] + 16 * D[3] - D[4]) / (
        12 * step**2)
    induction = 4 * a_model**3 * g**2
    total_ratio = excess / induction
    dispersion_ratio[name] = 2 * g**2 * curvature / induction
    # neglected third order in the coupling is of relative size g
    assert abs(total_ratio - 1 - dispersion_ratio[name]) < 0.02
    if name == "harmonic":
        assert abs(excess / mean_excess(a_model, r_model) - 1) < 1e-5
    print(f"{name}: k4 = {k4:.3f}, k6 = {k6:.3f}, a = {a_model:.5f} bohr^3")
    print(f"  diagonalized excess/(4a^3/r^6) = {total_ratio:.4f}")
    print(f"  predicted dispersion part/(4a^3/r^6) = "
          f"{dispersion_ratio[name]:.4f}")
assert abs(dispersion_ratio["harmonic"]) < 1e-5
assert dispersion_ratio["stiffening"] < -0.02
assert dispersion_ratio["softening"] > 0.02

# ---- Two magnesium atoms: coupled Hartree-Fock response of the whole pair
mg_basis = ([[0, [0.02 * 3.2**k, 1.0]] for k in range(12)]
            + [[1, [0.025 * 3.3**k, 1.0]] for k in range(7)]
            + [[2, [e, 1.0]] for e in (0.03, 0.12)])


def make_molecule(positions, charge=0):
    return gto.M(atom=[["Mg", (0.0, 0.0, z)] for z in positions],
                 basis=mg_basis, unit="Bohr", charge=charge, verbose=0)


def core_hamiltonian(mol, nuclei):
    """Kinetic energy plus attraction to the listed Mg nuclei only."""
    h = mol.intor("int1e_kin")
    for z in nuclei:
        with mol.with_rinv_origin((0.0, 0.0, z)):
            h = h - 12 * mol.intor("int1e_rinv")
    return h


def hartree_fock(mol, eri, hcore, guess=None):
    mf = scf.RHF(mol)
    mf._eri = eri
    mf.get_hcore = lambda *args: hcore
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-10, 1e-8, 80
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def linear_response(mf, eri, operators):
    """Static coupled Hartree-Fock response to each one-electron operator."""
    n_occ = int(round(mf.mo_occ.sum() / 2))
    occ, vir = mf.mo_coeff[:, :n_occ], mf.mo_coeff[:, n_occ:]
    n_vir = vir.shape[1]
    vovo = ao2mo.general(eri, (vir, occ, vir, occ), compact=False)
    vovo = vovo.reshape(n_vir, n_occ, n_vir, n_occ)
    vvoo = ao2mo.general(eri, (vir, vir, occ, occ), compact=False)
    vvoo = vvoo.reshape(n_vir, n_vir, n_occ, n_occ)
    hessian = (4 * vovo - vvoo.transpose(0, 2, 1, 3)
               - vovo.transpose(0, 3, 2, 1)).reshape(n_vir * n_occ, -1)
    gaps = mf.mo_energy[n_occ:, None] - mf.mo_energy[None, :n_occ]
    hessian[np.diag_indices_from(hessian)] += gaps.ravel()
    rhs = np.array([(vir.T @ op @ occ).ravel() for op in operators]).T
    return 4 * np.sum(rhs * np.linalg.solve(hessian, rhs), axis=0)


atom = make_molecule([0.0])
eri_atom = atom.intor("int2e", aosym="s8")
h_mg = core_hamiltonian(atom, [0.0])
mf_atom = hartree_fock(atom, eri_atom, h_mg)
dm_atom = np.asarray(mf_atom.make_rdm1())
dip = atom.intor("int1e_r")
second = atom.intor("int1e_rr").reshape(3, 3, atom.nao, atom.nao)
quadrupole = second[2, 2] - 0.5 * (second[0, 0] + second[1, 1])
a_x, a_mg, alpha2 = linear_response(mf_atom, eri_atom,
                                    [dip[0], dip[2], quadrupole])
assert abs(a_x / a_mg - 1) < 1e-5
small_field = 2e-4
mf_field = hartree_fock(atom, eri_atom, h_mg + small_field * dip[2], dm_atom)
a_field = -np.sum(np.asarray(mf_field.make_rdm1()) * dip[2]) / small_field
assert abs(a_field / a_mg - 1) < 2e-4

bohr = physical_constants["Bohr radius"][0] * 1e10
print("Magnesium, Hartree-Fock")
print(f"basis functions per atom = {atom.nao}")
print(f"a = {a_mg:.3f} bohr^3 = {a_mg * bohr**3:.3f} angstrom^3")
print(f"a from finite field = {a_field:.3f} bohr^3")
print(f"alpha2 = {alpha2:.1f} bohr^5")
for r in (24.0, 30.0, 36.0):
    ends = [-r / 2, r / 2]
    pair = make_molecule(ends)
    eri = pair.intor("int2e", aosym="s8")
    dipoles = pair.intor("int1e_r")[[0, 2]]
    mf_pair = hartree_fock(pair, eri, core_hamiltonian(pair, ends),
                           block_diag(dm_atom, dm_atom))
    pair_perp, pair_par = linear_response(mf_pair, eri, dipoles)
    # one real atom in the basis of the pair: 12 electrons, one nucleus
    single = make_molecule(ends, charge=12)
    mf_single = hartree_fock(single, eri, core_hamiltonian(single, ends[:1]),
                             block_diag(dm_atom, np.zeros_like(dm_atom)))
    one_perp, one_par = linear_response(mf_single, eri, dipoles)
    d_par, d_perp = pair_par - 2 * one_par, pair_perp - 2 * one_perp
    d_mean = (d_par + 2 * d_perp) / 3
    x = a_mg / r**3
    quad = a_mg**2 * alpha2 / r**8
    model_par = 2 * a_mg / (1 - 2 * x) - 2 * a_mg + 18 * quad
    model_perp = 2 * a_mg / (1 + x) - 2 * a_mg + 6 * quad
    model_mean = mean_excess(a_mg, r) + 10 * quad
    leading = 4 * a_mg**3 / r**6
    print(f"r = {r:.0f} bohr ({r * bohr:.2f} angstrom), x = {x:.6f}")
    print(f"  HF change along = {d_par:.5f}, across = {d_perp:.5f} bohr^3")
    print(f"  first order: along = {4 * a_mg * x:.5f}, "
          f"across = {-2 * a_mg * x:.5f} bohr^3")
    print(f"  HF mean excess = {d_mean:.6f} bohr^3 "
          f"= {d_mean * bohr**3:.3e} angstrom^3")
    print(f"  4a^3/r^6 = {leading:.6f} bohr^3 "
          f"= {leading * bohr**3:.3e} angstrom^3")
    print(f"  dipole closed form + quadrupole = {model_mean:.6f} bohr^3")
    print(f"  HF/leading = {d_mean / leading:.4f}, "
          f"HF/corrected = {d_mean / model_mean:.4f}")
    assert abs(d_par / model_par - 1) < 3e-3
    assert abs(d_perp / model_perp - 1) < 3e-3
    # margin for higher multipoles, overlap, basis-set error and rounding;
    # without f functions the valence octupole response is absent from both
    assert abs(d_mean / model_mean - 1) < 0.02

print("all good")
```

Output:

```
Classical dipoles, a = 1 bohr^3
r = 2 bohr: excess/(4a^3/r^6) = 1.18519
r = 4 bohr: excess/(4a^3/r^6) = 1.01638
r = 8 bohr: excess/(4a^3/r^6) = 1.00196
Quantum model atoms, mass = charge = 1, r = 8 bohr
v = x^2/2 + k4 x^4 + k6 x^6 (hartree, x in bohr)
harmonic: k4 = 0.000, k6 = 0.000, a = 1.00000 bohr^3
  diagonalized excess/(4a^3/r^6) = 1.0020
  predicted dispersion part/(4a^3/r^6) = 0.0000
stiffening: k4 = 0.050, k6 = 0.000, a = 0.79539 bohr^3
  diagonalized excess/(4a^3/r^6) = 0.9386
  predicted dispersion part/(4a^3/r^6) = -0.0627
softening: k4 = -0.030, k6 = 0.001, a = 1.21470 bohr^3
  diagonalized excess/(4a^3/r^6) = 1.0861
  predicted dispersion part/(4a^3/r^6) = 0.0833
Magnesium, Hartree-Fock
basis functions per atom = 43
a = 80.568 bohr^3 = 11.939 angstrom^3
a from finite field = 80.569 bohr^3
alpha2 = 914.9 bohr^5
r = 24 bohr (12.70 angstrom), x = 0.005828
  HF change along = 1.90116, across = -0.93336 bohr^3
  first order: along = 1.87825, across = -0.93913 bohr^3
  HF mean excess = 0.011481 bohr^3 = 1.701e-03 angstrom^3
  4a^3/r^6 = 0.010947 bohr^3 = 1.622e-03 angstrom^3
  dipole closed form + quadrupole = 0.011551 bohr^3
  HF/leading = 1.0488, HF/corrected = 0.9940
r = 30 bohr (15.88 angstrom), x = 0.002984
  HF change along = 0.96760, across = -0.47935 bohr^3
  first order: along = 0.96166, across = -0.48083 bohr^3
  HF mean excess = 0.002969 bohr^3 = 4.400e-04 angstrom^3
  4a^3/r^6 = 0.002870 bohr^3 = 4.252e-04 angstrom^3
  dipole closed form + quadrupole = 0.002969 bohr^3
  HF/leading = 1.0348, HF/corrected = 1.0002
r = 36 bohr (19.05 angstrom), x = 0.001727
  HF change along = 0.55849, across = -0.27777 bohr^3
  first order: along = 0.55652, across = -0.27826 bohr^3
  HF mean excess = 0.000984 bohr^3 = 1.458e-04 angstrom^3
  4a^3/r^6 = 0.000961 bohr^3 = 1.424e-04 angstrom^3
  dipole closed form + quadrupole = 0.000984 bohr^3
  HF/leading = 1.0237, HF/corrected = 1.0001
all good
```
